# Appendix: Oxygen demand of combustion-type noble-metal ALD

A cycle of combustion-type atomic layer deposition (ALD) consists of a precursor pulse, a purge, an O₂ pulse and a second purge, and it removes the ligands of the precursor by oxidising them. The problems below derive the amount of oxygen that one cycle consumes, convert it into an O₂ exposure for a flat surface and for a deep hole, and apply both results to platinum. Three premises hold throughout, unless a problem relaxes them explicitly.

- **Precursor.** A molecule contains one metal atom M, and its ligands total $\mathrm{C}_c\mathrm{H}_h\mathrm{O}_q$ with $c>0$.
- **Steady cycle.** The surface carries the same amounts of carbon, hydrogen and oxygen at the end of a cycle as at its start, and the film beneath it is pure metal.
- **Products.** The gaseous products are CH₄, CO₂ and H₂O. Of the $c$ carbon atoms, $m$ leave as CH₄.

Stoichiometric coefficients are counted per deposited metal atom and averaged over the surface, so they need not be integers. Molecules that leave the reactor unreacted are not counted. The *oxygen demand* $\nu$ is the net number of oxygen atoms taken from O₂ per deposited metal atom.

## Problem 1. The balance of one cycle

Find the amounts of CO₂ and H₂O formed and the oxygen demand. Determine the allowed range of $m$ and the corresponding range of $\nu$.

**Solution.** In a steady cycle the surface species cancel between the two sides of the reaction, which leaves

$$\mathrm{MC}_c\mathrm{H}_h\mathrm{O}_q+\frac{\nu}{2}\,\mathrm{O_2}\;\longrightarrow\;\mathrm{M}+m\,\mathrm{CH_4}+x\,\mathrm{CO_2}+w\,\mathrm{H_2O}.$$

Conservation of carbon, hydrogen and oxygen gives three equations,

$$c=m+x,\qquad h=4m+2w,\qquad q+\nu=2x+w.$$

For a given $m$, the first two fix the combustion products:

$$x=c-m,\qquad w=\frac h2-2m. \tag{1}$$

Substitution in the third gives $\nu=2(c-m)+(h/2-2m)-q$, that is,

$$\boxed{\;\nu=2c+\frac h2-q-4m\;} \tag{2}$$

The cycle consumes $\nu/2$ molecules of O₂ per metal atom. There are three balances for the four quantities $x$, $w$, $\nu$ and $m$, so conservation of the elements leaves $m$ free, and it has to be supplied as a separate datum.

The amounts $m$, $x$ and $w$ cannot be negative. By Eq. (1) this requires

$$0\le m\le\min\left(c,\frac h4\right).$$

The demand decreases with $m$ and is largest for complete combustion, $m=0$, where it equals

$$\nu_0=2c+\frac h2-q.$$

If $h\le4c$, methane formation exhausts the hydrogen first, at $m=h/4$, and $\nu=2c-h/2-q$. If $h\ge4c$, it exhausts the carbon first, at $m=c$, and $\nu=h/2-2c-q$. The two cases combine to

$$\left|2c-\frac h2\right|-q\;\le\;\nu\;\le\;\nu_0. \tag{3}$$

A negative $\nu$ would describe a net release of O₂. The following problems take $\nu>0$.

## Problem 2. An additive oxygen weight

Assign to every species a weight that is linear in its atom numbers, vanishes for M, CO₂ and H₂O, and equals $-1$ for an oxygen atom. Use it to interpret the coefficient of $m$ in Eq. (2), and find how the demand changes if CO or H₂ is released, or if carbon or oxygen stays in the film.

**Solution.** For a species $\mathrm{C}_i\mathrm{H}_j\mathrm{O}_l$ write $W=a_{\mathrm C}\,i+a_{\mathrm H}\,j-l$. The condition for CO₂ is $a_{\mathrm C}-2=0$, and that for H₂O is $2a_{\mathrm H}-1=0$. Hence

$$W=2i+\frac j2-l. \tag{4}$$

This is the number of oxygen atoms needed to burn the species to CO₂ and H₂O. Because $W$ is a linear combination of conserved atom numbers, its sum is the same on both sides of any balanced reaction.

The precursor has $W=\nu_0$, an O₂ molecule has $W=-2$, and methane has $W=4$. Equating the weights in the cycle reaction gives $\nu_0-\nu=4m$, which is Eq. (2) again. Each methane molecule thus saves four oxygen atoms: two that its carbon would have bound in CO₂, and two that its four hydrogen atoms would have bound in H₂O. The saving does not depend on which ligand supplied these atoms. Linearity also makes $\nu_0$ the sum of the weights of the separate ligands.

Now relax the premises on products and film purity, and let further species $k$ be formed in amounts $y_k$. The same balance of weights gives

$$\nu=\nu_0-4m-\sum_k y_kW_k.$$

By Eq. (4), CO and H₂ each have weight $1$, a carbon atom has weight $2$, and an oxygen atom has weight $-1$. Therefore

$$\nu=\nu_0-4m-y_{\mathrm{CO}}-y_{\mathrm{H_2}}-2y_{\mathrm C}+y_{\mathrm O}, \tag{5}$$

where $y_{\mathrm C}$ and $y_{\mathrm O}$ count the atoms buried in the film. At fixed $m$, incomplete combustion and carbon incorporation lower the demand, while oxygen incorporation raises it. From here on all $y_k$ are zero.

## Problem 3. Dividing the demand between the half-reactions

Suppose that the O₂ pulse leaves a reservoir of adsorbed oxygen. During the precursor pulse, $s$ atoms of this reservoir react per deposited metal atom, and $m_1$ molecules of CH₄, $x_1$ of CO₂ and $w_1$ of H₂O are released. The purges remove gas and leave the surface unchanged. How much oxygen must the O₂ pulse deliver? Find also the O₂ uptake per unit area if the precursor pulse stops when a reservoir of $\Gamma$ atoms per unit area is used up.

**Solution.** After the precursor pulse, the fragments remaining on the surface contain, per metal atom, $c-m_1-x_1$ carbon atoms, $h-4m_1-2w_1$ hydrogen atoms and $q+s-2x_1-w_1$ oxygen atoms. By Eq. (4) their weight is

$$W_{\mathrm r}=2(c-m_1-x_1)+\frac{h-4m_1-2w_1}{2}-(q+s-2x_1-w_1).$$

The terms in $x_1$ and $w_1$ cancel, and

$$W_{\mathrm r}=\nu_0-4m_1-s.$$

The O₂ pulse has two tasks. First, it clears these fragments while the remaining $m-m_1$ methane molecules leave, which takes $W_{\mathrm r}-4(m-m_1)=\nu-s$ oxygen atoms. Second, since the cycle is steady, it restores the $s$ atoms drawn from the reservoir. The total is

$$(\nu-s)+s=\nu.$$

The O₂ pulse must therefore deliver the whole demand of Eq. (2), whatever the values of $s$, $m_1$, $x_1$ and $w_1$. Adsorbed oxygen moves part of the combustion into the precursor pulse without changing the amount taken from the gas.

The reservoir does set the growth per cycle in this model. For $s>0$ the precursor pulse stops after depositing $N=\Gamma/s$ metal atoms per unit area. The number of O₂ molecules taken up per unit area and cycle is then

$$S=\frac{\nu N}{2}=\frac{\nu\,\Gamma}{2s}. \tag{6}$$

The first form holds for any mechanism that limits $N$; the second rests on limitation by the reservoir.

## Problem 4. The demand from the exhaust composition

Let $r=m/x$ be the ratio of the amounts of CH₄ and CO₂ released over a whole cycle, with $x>0$. Express $m$ and $\nu$ through $r$, and derive a relation that the amount of water must satisfy.

**Solution.** Equation (1) gives $r=m/(c-m)$. Solving for $m$ and inserting the result in Eq. (2) yields

$$m=\frac{c\,r}{1+r},\qquad \nu=\nu_0-\frac{4c\,r}{1+r}. \tag{7}$$

One ratio of product amounts thus determines the demand, without knowledge of the coated area or of the growth per cycle. A small error $\delta r$ changes the result, to first order, by

$$\delta\nu=-\frac{4c}{(1+r)^2}\,\delta r.$$

For the water, use $1/x=(1+r)/c$ in $w/x=h/(2x)-2m/x$:

$$\frac wx=\frac{h}{2c}\,(1+r)-2r. \tag{8}$$

Equation (8) contains no adjustable quantity and is a necessary consequence of the three premises. An exhaust composition that violates it is incompatible with at least one of them.

## Problem 5. Exposure of a flat surface

Treat O₂ as an ideal gas of molecular mass $\mu$ with a Maxwell velocity distribution at pressure $p$ and temperature $T$. Let $\theta$ be the fraction of the uptake $S$ that has been delivered, with $\theta=0$ at the start of the pulse. Assume that an incident molecule reacts with probability $\beta(1-\theta)$, where $0<\beta\le1$ is a constant. Find the exposure $E=\int p\,dt$ needed to reach a given $\theta$.

**Solution.** The number density is $n=p/k_{\mathrm B}T$. Integration over the velocity component $v$ directed towards the surface gives the incident flux,

$$J=n\int_0^\infty v\,\sqrt{\frac{\mu}{2\pi k_{\mathrm B}T}}\;e^{-\mu v^2/2k_{\mathrm B}T}\,dv=\frac{p}{\sqrt{2\pi\mu k_{\mathrm B}T}}.$$

Equivalently, $J=n\bar v/4$, with the mean speed $\bar v=\sqrt{8k_{\mathrm B}T/\pi\mu}$. Define the reduced dose $\varphi$ as the number of molecules that have struck unit area, divided by the number required:

$$\varphi=\frac1S\int J\,dt=\frac{E}{E_0},\qquad E_0=\frac{\nu N}{2}\sqrt{2\pi\mu k_{\mathrm B}T}. \tag{9}$$

The scale $E_0$ is the exposure that would meet the demand if every incident molecule reacted. The rate law $S\,d\theta/dt=\beta(1-\theta)J$ becomes $d\theta/d\varphi=\beta(1-\theta)$, with the solution

$$\theta=1-e^{-\beta\varphi}. \tag{10}$$

The uptake is self-limiting, since $\theta$ approaches $1$ as the dose grows. Inverting Eq. (10) gives

$$E_{\mathrm{flat}}=\frac{E_0}{\beta}\,\ln\frac{1}{1-\theta}. \tag{11}$$

At fixed $N$, $\beta$ and $T$, the exposure needed for a given $\theta$ is proportional to the oxygen demand.

## Problem 6. Exposure of a deep hole

A cylindrical hole has diameter $d$, depth $L$ and aspect ratio $A=L/d\gg1$. Its side wall has been saturated with precursor and follows the rate law of Problem 5; its end face is taken as inert. Assume a mean free path much larger than $d$, diffuse re-emission from the wall, and one-dimensional Knudsen diffusion with the long-tube coefficient $D=d\bar v/3$. Take the gas profile as quasi-steady, meaning that storage of gas in the hole is omitted from the balance, and the density at the mouth as that of the reactor.

Find the exposure that brings the wall at the bottom to a fraction $\theta_L$, with $0<\theta_L<1$. Compare it with the exposure needed for the precursor.

**Solution.** Let $z$ be the depth below the mouth. In each slice of the hole, the net diffusive inflow equals the uptake on the wall:

$$\frac{\pi d^2}{4}\,D\,\frac{\partial^2n}{\partial z^2}=\pi d\,S\,\frac{\partial\theta}{\partial t}.$$

The local flux onto the wall is $J=n\bar v/4$, so $Dn=4dJ/3$, and the balance becomes

$$\frac{d^2}{3}\,\frac{\partial^2J}{\partial z^2}=S\,\frac{\partial\theta}{\partial t}.$$

Integrate over the pulse and introduce $\zeta=z/d$, with primes denoting derivatives with respect to $\zeta$. The local reduced dose obeys

$$\varphi''=3\theta,\qquad \varphi(0)=\frac{E}{E_0},\qquad \varphi'(A)=0, \tag{12}$$

where $\theta$ is related to $\varphi$ at each depth by Eq. (10). The last condition states that no oxygen flows into the end face.

Multiply the differential equation by $\zeta$ and integrate by parts. The boundary term $\zeta\varphi'$ vanishes at both ends, so

$$3\int_0^A\zeta\,\theta\,d\zeta=-\int_0^A\varphi'\,d\zeta=\varphi(0)-\varphi(A).$$

Equation (10) fixes the dose at the bottom as $\varphi(A)=\beta^{-1}\ln[1/(1-\theta_L)]$. It follows that

$$E_{\mathrm{hole}}=E_0\left[\frac1\beta\ln\frac{1}{1-\theta_L}+\frac32A^2\,\bar\theta\right],\qquad \bar\theta=\frac{2}{A^2}\int_0^A\zeta\,\theta\,d\zeta. \tag{13}$$

The quantity $\bar\theta$ is a weighted mean of $\theta$ along the wall, and it can be bounded without solving Eq. (12). Since $\varphi''\ge0$ and $\varphi'(A)=0$, the slope $\varphi'$ is nowhere positive. The dose, and with it $\theta$, therefore decreases with depth, and

$$\theta_L\le\bar\theta\le1. \tag{14}$$

The first term of Eq. (13) is the flat-surface exposure of Eq. (11). The second is the cost of transport down the hole. Both carry the factor $E_0$ and are proportional to $\nu$ at fixed $N$.

For a very deep hole, integrate $\varphi''\ge3\theta_L$ twice from the bottom to obtain

$$\varphi(\zeta)\ge\varphi(A)+\frac32\,\theta_L\,(A-\zeta)^2.$$

As $A\to\infty$ at fixed $\theta_L$ and $\beta$, the dose diverges at every fixed $\zeta/A<1$. Hence $\bar\theta\to1$ and $E_{\mathrm{hole}}/(A^2E_0)\to3/2$, independently of $\beta$.

Assume that the precursor, of molecular mass $\mu_{\mathrm P}$, obeys the same transport model and rate law at the same temperature, with its own constant reaction probability. Its uptake is $N$ molecules per unit area, so its exposure scale is $N\sqrt{2\pi\mu_{\mathrm P}k_{\mathrm B}T}$. The ratio of the two required exposures tends to

$$\lim_{A\to\infty}\frac{E_{\mathrm{hole}}}{E_{\mathrm{hole,P}}}=\frac{\nu}{2}\sqrt{\frac{\mu}{\mu_{\mathrm P}}}. \tag{15}$$

The growth per cycle, the temperature and both reaction probabilities have dropped out. In this limit O₂ needs the larger exposure if $\nu/2>\sqrt{\mu_{\mathrm P}/\mu}$.

## Problem 7. Platinum from MeCpPtMe₃ and O₂

The precursor MeCpPtMe₃ is $(\mathrm{CH_3C_5H_4})\mathrm{Pt}(\mathrm{CH_3})_3$. One methane molecule is released per Pt atom. The atomic masses are given as 12.011 amu for C, 1.008 amu for H, 15.999 amu for O and 195.08 amu for Pt.

(a) Find the cycle reaction, the oxygen demand and the exhaust ratios.

(b) For a model surface, assume a reservoir $\Gamma$ = 6.0 × 10¹⁴ cm⁻², a consumption of $s$ = 2 reservoir atoms per Pt atom and a reaction probability $\beta$ = 0.01. At $T$ = 573 K and $p$ = 10 Pa, find the O₂ exposure and pulse length that deliver a fraction 0.99 of the uptake on a flat surface, and at the bottom of a hole with $d$ = 100 nm and $A$ = 50.

(c) Compare the O₂ and precursor exposures in the deep-hole limit.

**Solution.** (a) The methylcyclopentadienyl ligand is C₆H₇, and the three methyl groups add C₃H₉. Thus $c$ = 9, $h$ = 16 and $q=0$. By Eq. (4) the ring ligand has weight 15.5 and each methyl group has weight 3.5, which sum to $\nu_0$ = 26.

With $m=1$, Eq. (1) gives $x$ = 8 and $w$ = 6. Equation (2) gives a demand of **22 oxygen atoms, or 11 O₂ molecules, per Pt atom**. The cycle reaction is

$$\mathrm{C_9H_{16}Pt}+11\,\mathrm{O_2}\;\longrightarrow\;\mathrm{Pt}+\mathrm{CH_4}+8\,\mathrm{CO_2}+6\,\mathrm{H_2O}.$$

The single methane molecule lowers the demand by 15.4 % relative to complete combustion. In terms of mass, each gram of platinum consumes 1.80 g of O₂.

The exhaust has a CH₄ to CO₂ ratio $r$ = 0.125, and Eq. (8) gives an H₂O to CO₂ ratio of 0.75. Since $h<4c$, hydrogen limits the methane yield, to at most 4 molecules per Pt atom. By Eq. (3), any allowed yield leaves the demand between 10 and 26 oxygen atoms.

(b) The results of this part belong to the model surface. It gains $N$ = 3.0 × 10¹⁴ Pt atoms per cm² in each cycle, and by Eq. (6) it takes up $S$ = 3.3 × 10¹⁵ O₂ molecules per cm². Of the 22 oxygen atoms delivered per Pt atom, 20 burn the fragments and 2 refill the reservoir.

With $\mu$ = 32.0 amu, Eq. (9) gives $E_0$ = 0.00170 Pa s. The flat surface then needs, by Eq. (11), an exposure of 0.781 Pa s, or a pulse of 0.0781 s.

For the hole, Eqs. (13) and (14) place the exposure between 7.08 and 7.14 Pa s. The upper bound corresponds to a pulse of 0.714 s, which is 9.1 times that for the flat surface. The gas storage omitted in Problem 6 is at most $n\pi d^2L/4$ molecules, with $n$ the density at the mouth. Its ratio to the wall uptake $\pi dLS$ is $nd/4S$ = 9.6 × 10⁻⁷.

(c) The precursor has the mass $\mu_{\mathrm P}$ = 319.3 amu. At equal pressure and temperature, the incident flux of O₂ is therefore 3.16 times that of the precursor, but 11 times as many O₂ molecules are required. Equation (15) gives an exposure ratio of 3.48, which is independent of the assumed values of $\Gamma$, $s$ and $\beta$. Even at the largest allowed methane yield the ratio would be 1.58, still above one. Within the transport model of Problem 6, the O₂ pulse thus needs the larger exposure in the deep-hole limit for every allowed $m$, and with one methane released per Pt atom it needs 3.48 times the exposure of MeCpPtMe₃.